# The asymmetric top on its rotational energy surface

## Premises and statement

A rigid body without spin rotates free of external fields. Angular momenta are measured in units of $\hbar$. With principal moments of inertia $I_a<I_b<I_c$,

$$H=AJ_a^2+BJ_b^2+CJ_c^2,\qquad A=\frac{\hbar^2}{2I_a},\quad B=\frac{\hbar^2}{2I_b},\quad C=\frac{\hbar^2}{2I_c},\tag{1}$$

so that $A>B>C>0$ are energies. The components refer to right-handed body axes and obey $[J_a,J_b]=-iJ_c$ and its cyclic permutations. The classical counterpart is the Poisson bracket $\{J_a,J_b\}=-J_c$, with equations of motion $\hbar\dot F=\{F,H\}$. For each integer $J$ the operator (1) has $2J+1$ eigenvalues, called levels below. Their further degeneracy in the space-fixed projection of the angular momentum is not counted.

The semiclassical premise is the Einstein–Brillouin–Keller (EBK) rule. A closed orbit that passes through no stationary point and bounds a disc of phase-space area $S$, in units of $\hbar$, is allowed when

$$S=2\pi\nu,\qquad \nu=n+\tfrac12,\qquad n=0,1,2,\dots\tag{2}$$

The $\tfrac12$ is a quarter of the Maslov index, which is 2 for such an orbit. Each orbit is quantised by itself, without tunnelling to another. Four abbreviations recur:

$$\alpha=A-B,\qquad \beta=A-C,\qquad \sigma=\tfrac12(\alpha+\beta),\qquad \Omega=\sqrt{\alpha\beta}.$$

**Statement.** *The motion lies on a sphere, which is a phase space, of radius $J+\tfrac12$. The separatrix $E=B(J+\tfrac12)^2$ leaves a fraction $(2/\pi)\arctan\sqrt{(A-B)/(B-C)}$ of the levels as doublets about the $a$ axis. Near that axis the energy is $A(J+\tfrac12)^2-2(J+\tfrac12)\Omega\,(n+\tfrac12)$, to leading orders in $J$.*

Each comment below attaches to one phrase of this statement.

## 1. At "the motion lies on a sphere"

The top has three degrees of freedom. Space-fixed components of the angular momentum have vanishing brackets with body-fixed ones, and both sets have the same sum of squares. Hence $H$, $|\mathbf J|^2$ and one space-fixed component are three constants of motion with vanishing mutual brackets, and the top is integrable.

The brackets of the body-fixed components with (1) are Euler's equations,

$$\hbar\dot J_a=-2(B-C)J_bJ_c,\qquad \hbar\dot J_b=2\beta J_cJ_a,\qquad \hbar\dot J_c=-2\alpha J_aJ_b.\tag{3}$$

No orientation angle appears in them, so they form a closed system. Multiply them by $J_a$, $J_b$ and $J_c$ respectively and add. The right-hand side is $2J_aJ_bJ_c$ times $-(B-C)+\beta-\alpha=0$. The length $R=|\mathbf J|$ is therefore constant, and the tip of $\mathbf J$, seen from the body, moves on a sphere.

The rotational energy surface is the radial plot of $H$ against the direction of $\mathbf J$ at fixed $R$. Energy is conserved, so every orbit follows a contour of this surface.

## 2. At "which is a phase space"

Rule (2) needs an area measured in canonical variables. Put

$$J_a=p,\qquad J_b=\sqrt{R^2-p^2}\,\sin\varphi,\qquad J_c=\sqrt{R^2-p^2}\,\cos\varphi,$$

and take $\{\varphi,p\}=1$. Then $\{J_a,J_b\}=-\partial_\varphi J_b=-J_c$ and $\{J_c,J_a\}=\partial_\varphi J_c=-J_b$. The third bracket is

$$\{J_b,J_c\}=\partial_\varphi J_b\,\partial_pJ_c-\partial_pJ_b\,\partial_\varphi J_c=-p\cos^2\varphi-p\sin^2\varphi=-J_a.$$

All three body-fixed brackets are reproduced with their signs, so $(\varphi,p)$ is a canonical pair.

With $p=R\cos\vartheta$, the area element is $|dp\,d\varphi|=R\sin\vartheta\,d\vartheta\,d\varphi$. **Phase-space area is $R$ times solid angle.** It carries one power of $R$, whereas geometrical area carries two, and the whole sphere has $S=4\pi R$. Since solid angle does not depend on the choice of polar axis, areas may be measured about whichever axis is convenient.

In these variables (1) becomes

$$H=AR^2-(R^2-p^2)\,w(\varphi),\qquad w(\varphi)=\alpha\sin^2\varphi+\beta\cos^2\varphi,\tag{4}$$

where $\alpha\le w\le\beta$.

## 3. At "of radius $J+\tfrac12$"

A closed curve on a sphere bounds two discs, and we require (2) to hold whichever is chosen. Take the circles of constant $p$, which by (4) are the orbits of the symmetric top $B=C$. The two discs have areas $2\pi(R-p)$ and $2\pi(R+p)$, so

$$R-p=n+\tfrac12,\qquad R+p=n'+\tfrac12.$$

Adding gives $2R=n+n'+1$, an integer. As $n$ runs from $0$ to $2R-1$ there are $2R$ allowed circles. Equating this number to the $2J+1$ levels gives

$$R=J+\tfrac12.\tag{5}$$

The allowed values $p=J-n$ are then the integers from $J$ to $-J$, which are the eigenvalues $K$ of $J_a$.

The sphere and its brackets do not involve $A$, $B$ or $C$, so we keep (5) for the asymmetric top. The choice of disc remains immaterial there: if one disc has area $2\pi(n+\tfrac12)$, the other has $4\pi R-2\pi(n+\tfrac12)=2\pi(2J-n+\tfrac12)$, again of the form (2). The squared radius is $R^2=J(J+1)+\tfrac14$, and comment 9 follows the extra $\tfrac14$ into the energy.

## 4. At "the separatrix"

The right-hand sides of (3) vanish together when two components of $\mathbf J$ vanish. The stationary points are thus the six ends of the principal axes. Eliminating one component at a time with $R^2=J_a^2+J_b^2+J_c^2$ gives three forms of the energy:

$$H=AR^2-\alpha J_b^2-\beta J_c^2,$$

$$H=CR^2+\beta J_a^2+(B-C)J_b^2,$$

$$H=BR^2+\alpha J_a^2-(B-C)J_c^2.\tag{6}$$

The first shows that the poles $\pm a$ are maxima, at $AR^2$. The second shows that the poles $\pm c$ are minima, at $CR^2$. The third shows that the poles $\pm b$ are saddles, at $BR^2$.

The separatrix is the contour through the saddles. Setting $H=BR^2$ in (6) leaves $\alpha J_a^2=(B-C)J_c^2$, which factorises into

$$J_c=\pm J_a\tan\chi,\qquad \tan\chi=\sqrt{\frac{A-B}{B-C}},\qquad 0<\chi<\frac{\pi}{2}.\tag{7}$$

These are two planes that contain the $b$ axis, each inclined at the angle $\chi$ to the $a$ axis. They cut the sphere in two great circles, which cross at the saddles. The angle $\chi$ does not depend on $R$.

## 5. At "a fraction"

The two great circles divide the sphere into four lunes. By (6), $H>BR^2$ where $|J_c|<|J_a|\tan\chi$. This condition selects the two lunes centred on $+a$ and $-a$, each with dihedral angle $2\chi$.

The solid angle of a lune is proportional to its dihedral angle, and a dihedral angle of $2\pi$ gives $4\pi$. Each $a$ lune therefore subtends $4\chi$, and by comment 2 its phase-space area is

$$S_{\rm sep}=4\chi R.\tag{8}$$

The two together occupy the fraction

$$f=\frac{2\cdot4\chi R}{4\pi R}=\frac{2}{\pi}\arctan\sqrt{\frac{A-B}{B-C}}\tag{9}$$

of the sphere. The two $c$ lunes have dihedral angle $\pi-2\chi$ each and occupy the remainder, $1-f$.

In the prolate limit $B\to C$ the fraction tends to 1, and in the oblate limit $B\to A$ it tends to 0. It equals $\tfrac12$ when $B$ lies midway between $A$ and $C$. Equation (9) is so far a ratio of areas; comments 6 and 7 turn it into a count of levels.

## 6. At "as doublets"

Let $D=AR^2-E$ be the depth of an orbit below the maximum. The $a$ lunes correspond to $0<D<\alpha R^2$. Solving (4) for $p$ gives

$$p=\pm R\sqrt{1-\frac{D}{R^2w(\varphi)}}.$$

Because $w\ge\alpha$, the radicand is positive at every $\varphi$. The contour therefore consists of two separate closed curves, one around $+a$ and one around $-a$.

The disc between the upper curve and its pole has area $\int(R-p)\,d\varphi$, and rule (2) reads

$$S(D)=R\int_0^{2\pi}\left[1-\sqrt{1-\frac{D}{R^2w(\varphi)}}\,\right]d\varphi=2\pi\left(n+\tfrac12\right).\tag{10}$$

The integrand increases strictly with $D$. Hence $S$ rises continuously from 0 at the pole to the value (8) at the separatrix, where the disc fills the lune. Equation (10) has one root for each $n$ with $2\pi(n+\tfrac12)<S_{\rm sep}$.

A half turn about $b$ sends $(J_a,J_b,J_c)$ to $(-J_a,J_b,-J_c)$. It preserves both $H$ and solid angle, and it exchanges the two curves. The lower curve therefore satisfies (2) at the same energies as the upper one. Each root of (10) stands for two states, and this pair is the doublet.

## 7. At "of the levels"

By (8) and (9), $S_{\rm sep}/2\pi=fR$. The number $N_a$ of doublets about the $a$ axis is thus the number of integers $n\ge0$ with $n+\tfrac12<fR$. This is the integer nearest to $fR$, with a tie rounded down, so $|N_a-fR|\le\tfrac12$. Dividing by $R$ and using $2R=2J+1$ gives

$$\left|\frac{2N_a}{2J+1}-f\right|\le\frac{1}{2J+1}.\tag{11}$$

The share of levels that rule (2) places in $a$ doublets therefore tends to $f$ as $J\to\infty$.

The same argument applies to $-H$, whose ordered constants are $-C>-B>-A$. It gives $N_c$ doublets about the $c$ axis, with $|N_c-(1-f)R|\le\tfrac12$.

The two counts cannot add up to the number of levels, because $2N_a+2N_c$ is even and $2J+1$ is odd. The two bounds limit the difference to 2 in magnitude, and it is odd, so it equals $+1$ or $-1$. Quantising the four lunes separately thus yields one state too many or one too few. As a share of the $2J+1$ levels, this discrepancy vanishes at large $J$.

## 8. At "near that axis"

For $D<\alpha R^2$ the binomial series of the square root in (10) converges uniformly in $\varphi$ and can be integrated term by term:

$$S=\frac{D}{2R}\int_0^{2\pi}\frac{d\varphi}{w}+\frac{D^2}{8R^3}\int_0^{2\pi}\frac{d\varphi}{w^2}+\dots$$

The first integral is four times that over one quadrant, and the substitution $t=\tan\varphi$ gives

$$\int_0^{2\pi}\frac{d\varphi}{w}=4\int_0^\infty\frac{dt}{\beta+\alpha t^2}=\frac{2\pi}{\Omega}.$$

For the second, note that $(\partial_\alpha+\partial_\beta)w=1$. Applying $-(\partial_\alpha+\partial_\beta)$ to both sides of the first result gives

$$\int_0^{2\pi}\frac{d\varphi}{w^2}=\frac{\pi(\alpha+\beta)}{(\alpha\beta)^{3/2}}=\frac{2\pi\sigma}{\Omega^3}.$$

The quantisation condition becomes

$$\nu=\frac{D}{2R\Omega}+\frac{\sigma D^2}{8R^3\Omega^3}+\dots$$

To first order $D=2R\Omega\nu$. Inserting this in the quadratic term turns that term into $\sigma\nu^2/(2R\Omega)$, so that to second order $D=2R\Omega\nu-\sigma\nu^2$.

The form of the higher terms follows from scaling. Equation (10) relates $\nu/R$ to $D/R^2$ with no other dependence on $R$. The inverted series is therefore $R^2$ times a power series in $\nu/R$:

$$E_n=AR^2-2R\Omega\nu+\sigma\nu^2+O(\nu^3/R).\tag{12}$$

Its first two terms are the stated result,

$$\boxed{E_n\simeq A\left(J+\tfrac12\right)^2-2\left(J+\tfrac12\right)\sqrt{(A-B)(A-C)}\,\left(n+\tfrac12\right).}\tag{13}$$

The ratio of the third term of (12) to the second has magnitude $\sigma\nu/(2R\Omega)$. "Near the axis" accordingly means $\nu/R\to0$ at fixed $A$, $B$ and $C$.

The spacing in (13) has a classical meaning. With $J_a=R$, the last two equations of (3) become $\hbar\dot J_b=2\beta RJ_c$ and $\hbar\dot J_c=-2\alpha RJ_b$. They describe a precession of angular frequency $\omega$ with $\hbar\omega=2R\Omega$. The doublets are spaced by this quantum, and they descend with increasing $n$ because the pole is a maximum.

Applied to $-H$, (13) gives the ascending ladder about the $c$ axis:

$$E_n\simeq CR^2+2R\sqrt{(A-C)(B-C)}\,\left(n+\tfrac12\right).$$

## 9. At "to leading orders in $J$"

An expansion of the operator (1), made without rule (2), shows which orders of (12) belong to the quantum levels. Label the eigenstates of $J_a$ by $k=J-K$, which runs from 0 to $2J$. By the commutation rules, $L=J_b+iJ_c$ lowers $K$ by one. We choose phases so that $\langle k+1|L|k\rangle=\sqrt{(k+1)(2J-k)}$. Writing (1) as

$$H=A\mathbf J^2-\sigma(\mathbf J^2-J_a^2)+\tfrac14(B-C)(L^2+L^{\dagger2})$$

gives the nonzero matrix elements

$$\begin{aligned}H_{kk}&=AJ(J+1)-\sigma\left[J(J+1)-(J-k)^2\right],\\H_{k+2,k}=H_{k,k+2}&=\tfrac14(B-C)\sqrt{(k+1)(k+2)(2J-k)(2J-k-1)}.\end{aligned}\tag{14}$$

Put $q=k+\tfrac12$ and expand in $1/R$ at fixed $k$:

$$J(J+1)-(J-k)^2=2Rq-q^2-\tfrac14,$$

$$\sqrt{(2J-k)(2J-k-1)}=\sqrt{(2R-q-1)^2-\tfrac14}=2R-(q+1)+O(1/R).$$

Introduce oscillator operators with $d^\dagger|k\rangle=\sqrt{k+1}\,|k+1\rangle$, and define

$$Q=d^\dagger d+\tfrac12,\qquad G=\sigma Q-\tfrac14(B-C)(d^2+d^{\dagger2}).$$

The number $q+1$ is the mean of the eigenvalues of $Q$ in the two coupled states. Both lines of (14) are therefore contained in

$$H=AR^2-2RG+\tfrac12(QG+GQ)-\tfrac18(B+C)+O(1/R).$$

The constant collects $-A/4$, from $J(J+1)=R^2-\tfrac14$, and $+\sigma/4$, from the bracket in $H_{kk}$, with $A-\sigma=\tfrac12(B+C)$.

Now set $d=(x+iy)/\sqrt2$, where $[x,y]=i$. Then $Q=\tfrac12(x^2+y^2)$ and $d^2+d^{\dagger2}=x^2-y^2$. Since $B-C=\beta-\alpha$,

$$G=\tfrac12(\alpha x^2+\beta y^2).$$

This is a harmonic oscillator with eigenvalues $\Omega\nu$ and with eigenstates that do not depend on $R$. The virial theorem gives $\alpha\langle x^2\rangle=\beta\langle y^2\rangle=\Omega\nu$, whence $\langle Q\rangle=\sigma\nu/\Omega$.

Treat $\tfrac12(QG+GQ)$ as a perturbation of $-2RG$. Its first-order shift is $\Omega\nu\langle Q\rangle=\sigma\nu^2$. Its second-order shift is $O(1/R)$, because the energy denominators are proportional to $R$. At fixed $n$ the perturbation series is thus

$$E_n=AR^2-2R\Omega\nu+\sigma\nu^2-\tfrac18(B+C)+O(1/R).\tag{15}$$

The terms of order $R^2$ and $R$ coincide with (13). At order $R^0$, rule (2) reproduces $\sigma\nu^2$ and omits the constant $-\tfrac18(B+C)$.

## 10. Again at "doublets": the pair is split

The matrix (14) is unchanged by $k\to2J-k$, so the series (15) also describes a second state, built on $K=-J$. The matrix separates into a block of even $k$ and a block of odd $k$. The oscillator state $n$ contains values of $k$ with the parity of $n$, and $k\to2J-k$ preserves that parity. Both members of a doublet therefore lie in the same block.

For $B>C$ each block is tridiagonal with nonzero off-diagonal elements. The first component of an eigenvector then fixes all the others by recursion, so no eigenvalue of a block is repeated. The two members of a doublet consequently differ in energy, although (10) and (15) each assign them a common value.

## 11. Numerical illustration: a rigid bent dihydride

Take a rigid model of SiH₂, standing for a fragment of silane process gas. The masses are $m_{\rm Si}$ = 28 amu and $m_{\rm H}$ = 1 amu. The bond length $r$ = 1.5 Å and the bond angle $\gamma$ = 95° are assumed, so all the following numbers are the model's.

The hydrogen atoms lie at $\pm r\sin(\gamma/2)$ from the bisector. Along the bisector they are displaced by $r\cos(\gamma/2)$ from the silicon atom. The moments about the centre of mass are

$$I_a=\frac{2m_{\rm H}m_{\rm Si}}{m_{\rm Si}+2m_{\rm H}}\,r^2\cos^2\frac\gamma2,\qquad I_b=2m_{\rm H}r^2\sin^2\frac\gamma2,\qquad I_c=I_a+I_b.$$

Here $a$ is parallel to the line joining the hydrogen atoms, $b$ is the bisector and $c$ is normal to the plane. With energies divided by Planck's constant and the speed of light, (1) gives $A$ = 8.79 cm⁻¹, $B$ = 6.89 cm⁻¹ and $C$ = 3.86 cm⁻¹, in the required order. Equations (7) and (9) give $\chi$ = 0.670 rad and $f$ = 0.427.

Choose $J$ = 16. The maximum lies at 2394.13 cm⁻¹, the separatrix at 1876.25 cm⁻¹, and the precession quantum is $2R\Omega$ = 101.06 cm⁻¹.

Since $fR$ = 7.04 and $(1-f)R$ = 9.46, the counts are $N_a$ = 7 and $N_c$ = 9. Together these doublets hold one state fewer than the 33 levels. Diagonalising (14) puts 14 levels above the separatrix, equal to $2N_a$. Their share is 0.424, which satisfies (11).

The table lists these levels in pairs from the top, in cm⁻¹. The last two columns come from the diagonalisation.

| $n$ | Two terms (13) | EBK root (10) | Series (15) | Mean of pair | Splitting |
|---|---|---|---|---|---|
| 0 | 2343.60 | 2344.46 | 2343.11 | 2343.13 | 6.7 × 10⁻⁸ |
| 1 | 2242.54 | 2250.32 | 2248.89 | 2249.01 | 7.5 × 10⁻⁶ |
| 2 | 2141.48 | 2163.29 | 2161.49 | 2162.02 | 3.6 × 10⁻⁴ |
| 3 | 2040.42 | 2083.66 | 2080.93 | 2082.46 | 0.010 |
| 4 | 1939.36 | 2011.94 | 2007.20 | 2010.87 | 0.18 |
| 5 | 1838.30 | 1948.98 | 1940.30 | 1948.24 | 1.9 |
| 6 | 1737.25 | 1896.87 | 1880.24 | 1896.21 | 11 |

The splitting grows from row to row towards the separatrix. In the last row $\nu/R$ = 0.394, and (13) lies 160 cm⁻¹ below the EBK root, of which the term $\sigma\nu^2$ in (12) accounts for 144 cm⁻¹. In the first row the mean of the pair lies 1.33 cm⁻¹ below the EBK root, to be compared with the constant $\tfrac18(B+C)$ = 1.34 cm⁻¹ derived in (15).